# Accumulation Dispersion Without Interface Traps: The Case for Border Traps: a program that tests the result

```python
"""
Border traps and frequency dispersion of a MOS capacitor in accumulation.

Result under test (leading order, traps uniform in depth and energy):
  -dC/dln(w) = (e^2 N / 2 kappa) * [1 - (C/Cox)(1 - xw/t)]^2
  G/w        = (pi/2) * (-dC/dln(w)),   xw = (1 - ln(w tau0)) / (2 kappa)
C, G: parallel capacitance and conductance per area; w: angular frequency;
N: border traps per volume and energy; kappa: decay constant in the oxide;
t: oxide thickness; Cox = eps/t; tau0 = 1/(n sigma v): capture time at the
interface; Cs: semiconductor capacitance. The complex charge response is
Q = C - i G/w. Internal units: nm, uF/cm2, s, eV.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import solve_banded

e, hbar, m0 = const.e, const.hbar, const.m_e
pi = np.pi

# ---------------- example parameters (rough typical values) ----------------
thickness = 5.0            # nm
eps_r_oxide = 8.0
eps_r_semi = 12.5
mass_semi = 0.08           # in electron masses
mass_oxide = 0.23          # in electron masses
barrier = 2.3              # eV, from the Fermi level to the oxide band
field = 1.5                # MV/cm in the oxide
breakdown_field = 8.0      # MV/cm, rough
temperature = 300.0        # K
cs = 2.5                   # uF/cm2
density = 1e19             # electrons per cm3 near the interface
sigma = 1e-15              # cm2
velocity = 5e7             # cm/s
n_border = 1e19            # per cm3 per eV
d_interface = 5e12         # per cm2 per eV, comparison case only
activation = 0.2           # eV, sensitivity case only
series_resistance = 5e-3   # ohm cm2, sensitivity case only

kt = const.k * temperature / e
eps = eps_r_oxide * const.epsilon_0 * 1e11          # uF/cm2 * nm
cox = eps / thickness
wave_factor = np.sqrt(2 * mass_oxide * m0 * e) / hbar * 1e-9
kappa = wave_factor * np.sqrt(barrier)              # 1/nm
tau0 = 1 / (density * sigma * velocity)


def volume_cap(n):
    """e^2 N in uF/cm2 per nm, for N in 1/(cm3 eV)."""
    return e * n * 0.1


def kinetic_chi(u):
    """Sum over trap energy of the rate-equation response, u = w tau."""
    step = 0.25
    level = np.arange(-160, 161) * step             # (E - EF)/kT
    occupied = 1 / (1 + np.exp(level))
    empty = 1 / (1 + np.exp(-level))
    capture = 1 / np.atleast_1d(u)[:, None]         # rates divided by w
    total_rate = capture * (1 + np.exp(level))      # capture plus emission
    return np.sum(occupied * empty * step * total_rate
                  / (total_rate + 1j), axis=1)


def log_chi(u):
    """Closed form ln(1 + i u)/(i u), written without cancellation."""
    return np.arctan(u) / u - 0.5j * np.log1p(u * u) / u


grid = np.linspace(0, thickness, 2001)
spacing = grid[1] - grid[0]


def poisson_response(freq, n=n_border, c_semi=cs, tau=tau0,
                     exponent=None, chi=kinetic_chi):
    """Finite-volume Poisson equation with trap charge; returns Q."""
    if exponent is None:
        exponent = 2 * kappa * grid
    load = volume_cap(n) * spacing * chi(2 * pi * freq * tau
                                         * np.exp(exponent))
    load[0] /= 2
    load[-1] /= 2
    link = eps / spacing
    size = len(grid) - 1
    bands = np.zeros((3, size), complex)
    bands[0, 1:] = link
    bands[2, :-1] = link
    bands[1] = -(2 * link + load[:-1])
    bands[1, 0] = -(link + c_semi + load[0])
    rhs = np.zeros(size, complex)
    rhs[-1] = -link                                 # unit gate potential
    phi = solve_banded((1, 1), bands, rhs)
    return c_semi * phi[0] + np.sum(load[:-1] * phi) + load[-1]


def riccati_response(freq):
    def rhs(x, q):
        u = 2 * pi * freq * tau0 * np.exp(2 * kappa * x)
        return volume_cap(n_border) * log_chi(u) - q * q / eps
    sol = solve_ivp(rhs, (0, thickness), [cs + 0j], method="DOP853",
                    rtol=1e-10, atol=1e-12, max_step=0.1)
    return sol.y[0, -1]


def numerical_slope(freq, **options):
    """-dC/dln(w) by central difference of the Poisson solution."""
    d = 0.3
    low = poisson_response(freq * np.exp(-d), **options).real
    high = poisson_response(freq * np.exp(d), **options).real
    return (low - high) / (2 * d)


def depth(freq):
    return (1 - np.log(2 * pi * freq * tau0)) / (2 * kappa)


def bracket(c, freq):
    return (1 - c / cox * (1 - depth(freq) / thickness))**2


# ---------------- test: single trap, time integration ----------------
level, omega, amp, split = 0.7, 1.5, 1e-3, 0.3      # capture rate = 1


def trap_rate(time, f):
    drive = amp * np.cos(omega * time)
    capture = np.exp(split * drive)
    emission = np.exp(level - (1 - split) * drive)
    return capture * (1 - f) - emission * f


f0 = 1 / (1 + np.exp(level))
period = 2 * pi / omega
times = 12 * period + np.arange(200) * period / 200
run = solve_ivp(trap_rate, (0, 13 * period), [f0], t_eval=times,
                method="DOP853", rtol=1e-11, atol=1e-14, max_step=0.1)
phasor = 2 * np.mean((run.y[0] - f0) * np.exp(-1j * omega * times)) / amp
expected = f0 * (1 - f0) / (1 + 1j * omega * f0)
assert abs(phasor / expected - 1) < 1e-4

# ---------------- test: energy sum and its moments ----------------
u_test = np.logspace(-6, 7, 27)
assert np.max(abs(kinetic_chi(u_test) / log_chi(u_test) - 1)) < 1e-8

y = np.linspace(-40, 60, 20001)
u = np.exp(y)
step_shape = np.arctan(u) / u - 1 / (1 + u * u)
loss_shape = np.log1p(u * u) / (2 * u)
moments = []
for shape in (step_shape, loss_shape):
    area = trapezoid(shape, y)
    mean = trapezoid(shape * y, y) / area
    variance = trapezoid(shape * (y - mean)**2, y) / area
    moments.append((area, mean, variance))
assert np.allclose(moments[0], (1, 1, 1 + pi**2 / 12), atol=1e-6)
assert np.allclose(moments[1], (pi / 2, 1, 1 + pi**2 / 4), atol=1e-6)

# ---------------- test: Poisson against Riccati ----------------
freqs = np.array([1e3, 1e4, 1e5, 1e6])
response = np.array([poisson_response(f) for f in freqs])
for f, q in zip(freqs, response):
    assert abs(riccati_response(f) / q - 1) < 1e-5
cap, loss = response.real, -response.imag

# ---------------- test: weak-trap formulas ----------------
weak = 1e15
c_inf = 1 / (1 / cs + 1 / cox)
for f in (1e3, 1e6):
    prefactor = volume_cap(weak) / (2 * kappa) * c_inf**2
    lever = (1 / cs + depth(f) / eps)**2
    width = 1 / (2 * kappa * eps)**2
    slope_formula = prefactor * (lever + (1 + pi**2 / 12) * width)
    loss_formula = pi / 2 * prefactor * (lever + (1 + pi**2 / 4) * width)
    assert abs(numerical_slope(f, n=weak) / slope_formula - 1) < 3e-4
    weak_loss = -poisson_response(f, n=weak).imag
    assert abs(weak_loss / loss_formula - 1) < 3e-4

# ---------------- test: static limit and sharp-front capacitance ----------
screen = np.sqrt(volume_cap(n_border) / eps)        # 1/nm


def static_cap(x):
    start = np.arctanh(eps * screen / cs)
    return eps * screen / np.tanh(screen * x + start)


static_numeric = poisson_response(1e-20).real
assert abs(static_numeric / static_cap(thickness) - 1) < 1e-5
front_cap = 1 / (1 / static_cap(depth(freqs))
                 + (thickness - depth(freqs)) / eps)
front_error = np.max(abs(front_cap / cap - 1))
assert front_error < 3e-3

# ---------------- test: slope law, loss law, extraction ----------------
slopes = np.array([numerical_slope(f) for f in freqs])
law = volume_cap(n_border) / (2 * kappa) * bracket(cap, freqs)
assert np.max(abs(slopes / law - 1)) < 0.02
assert np.max(abs(loss / (pi / 2 * law) - 1)) < 0.03
extracted = slopes * 2 * kappa / bracket(cap, freqs) / (0.1 * e)
other = dict(n=3e19, c_semi=1.2)
other_cap = poisson_response(3e4, **other).real
other_n = (numerical_slope(3e4, **other) * 2 * kappa
           / bracket(other_cap, 3e4) / (0.1 * e))
assert abs(other_n / other["n"] - 1) < 0.04

# ---------------- interface traps: fast, and one-step ----------------


def interface_cap(freq, d_it, tau):
    trap = e * d_it * 1e6 * kinetic_chi(2 * pi * freq * tau)[0]
    return (1 / (1 / cox + 1 / (cs + trap))).real


fast = [interface_cap(f, d_interface, tau0) for f in (1e3, 1e6)]
fast_dispersion = abs(fast[0] / fast[1] - 1)
assert fast_dispersion < 1e-9
assert fast[0] > 1.02 * c_inf

f_mid = np.sqrt(freqs[0] * freqs[-1])
tau_group = np.e / (2 * pi * f_mid)
group = np.array([interface_cap(f, 1e12, tau_group) for f in freqs])
group_share = -np.diff(group) / (group[0] - group[-1])
border_share = -np.diff(cap) / (cap[0] - cap[-1])
assert group_share[1] > 0.55
assert border_share.max() / border_share.min() < 1.5
sigma_needed = 2 * pi * freqs / (np.e * density * velocity)
density_needed = 1 / (tau_group * sigma * velocity)

# ---------------- high-low misreading and the imitation ----------------
surface = 1 / (1 / cap - 1 / cox)
apparent_dit = (surface[0] - surface[-1]) / (e * 1e6)
x_ends = depth(freqs[[0, -1]])
surface_front = 1 / (1 / static_cap(x_ends) - x_ends / eps)
apparent_formula = (surface_front[0] - surface_front[1]) / (e * 1e6)
assert abs(apparent_formula / apparent_dit - 1) < 0.03
probed_areal = n_border * (x_ends[0] - x_ends[1]) * 1e-7

surface_grid = 1 / (1 / static_cap(grid) - grid / eps)
spread = volume_cap(n_border) * (surface_grid / static_cap(grid))**2
imitation = []
for f in freqs:
    chi = kinetic_chi(2 * pi * f * tau0 * np.exp(2 * kappa * grid))
    trap = trapezoid(spread * chi, grid)
    imitation.append(1 / (1 / cox + 1 / (cs + trap)))
imitation = np.array(imitation)
imitation_c = np.max(abs(imitation.real / cap - 1))
imitation_g = np.max(abs(-imitation.imag / loss - 1))
assert imitation_c < 3e-3 and imitation_g < 0.08

# ---------------- semiconductor capacitance: variational subband ----------
s, r = sp.symbols("s r", positive=True)
psi = s * sp.exp(-s / 2) / sp.sqrt(2)
kin = float(sp.integrate(sp.expand(sp.diff(psi, s)**2), (s, 0, sp.oo)) / 2)
cumulated = sp.integrate(r**2 * sp.exp(-r) / 2, (r, 0, s))
well = sp.integrate(sp.expand(1 - cumulated), (s, 0, r))
pot = float(sp.integrate(sp.expand(r**2 * sp.exp(-r) / 2 * well),
                         (r, 0, sp.oo)))
sheet = eps_r_oxide * const.epsilon_0 * field * 1e8 / e     # 1/m2


def fermi_parts(ns, mass):
    """Subband energy and filling (eV) above the band edge at z = 0."""
    m = mass * m0
    pull = e**2 * ns / (eps_r_semi * const.epsilon_0)
    b = (pot * m * pull / (4 * kin * hbar**2))**(1 / 3)
    subband = kin * hbar**2 * b**2 / m + pot * pull / b
    return subband / e, pi * hbar**2 * ns / m / e


def semi_cap(mass):
    d = 1e-3 * sheet
    rise = sum(fermi_parts(sheet + d, mass)) \
        - sum(fermi_parts(sheet - d, mass))
    return e * 2 * d / rise * 100                   # uF/cm2


cs_estimate = semi_cap(mass_semi)
assert abs(cs_estimate / cs - 1) < 0.15
subband_energy, filling = fermi_parts(sheet, mass_semi)

# ---------------- size of neglected effects ----------------


def dispersion(**options):
    low = poisson_response(1e3, **options).real
    high = poisson_response(1e6, **options).real
    return 100 * (low / high - 1)


def tilted_exponent(x, f_mv):
    drop = 0.1 * f_mv                               # eV per nm
    return 4 * wave_factor / (3 * drop) * (
        barrier**1.5 - (barrier - drop * x)**1.5)


base = dispersion()
tilt = dispersion(exponent=tilted_exponent(grid, field))
elastic = dispersion(chi=lambda v: 1 / (1 + 1j * v))
slow_300 = dispersion(tau=tau0 * np.exp(activation / kt))
slow_400 = dispersion(tau=tau0 * np.exp(activation / kt * 300 / 400))
heavy = dispersion(c_semi=semi_cap(1.4 * mass_semi))
w_high = 2 * pi * 1e6
with_r = 1 / (1 / (1j * w_high * response[-1] * 1e-6) + series_resistance)
resistance_shift = 100 * (with_r.imag / w_high * 1e6 / cap[-1] - 1)


def leakage(f_mv):
    return e * density * velocity / 4 * np.exp(
        -tilted_exponent(thickness, f_mv))


leak_conductance = (leakage(field + 0.01) - leakage(field - 0.01)) \
    / (0.02 * 0.1 * thickness)
border_conductance = 2 * pi * 1e3 * loss[0] * 1e-6
assert leak_conductance < 0.05 * border_conductance

# ---------------- printed results ----------------
print("INPUTS: Al2O3 on n-InP, rough typical values")
print(f"oxide {thickness} nm, permittivity {eps_r_oxide}, T {temperature} K")
print(f"barrier {barrier} eV, oxide mass {mass_oxide} m0")
print(f"InP mass {mass_semi} m0, permittivity {eps_r_semi}")
print(f"n {density:.1e} cm^-3, sigma {sigma:.1e} cm2, v {velocity:.1e} cm/s")
print(f"border traps N {n_border:.1e} cm^-3 eV^-1, Cs {cs} uF/cm2")
print("INTERMEDIATE VALUES")
print(f"Cox {cox:.4f}, C without traps {c_inf:.4f} uF/cm2")
print(f"kappa {kappa:.3f} nm^-1, 1/(2 kappa) {1/(2*kappa):.4f} nm")
print(f"tau0 {tau0:.2e} s, depth per decade {np.log(10)/(2*kappa):.3f} nm")
print(f"e^2 N/(2 kappa) {volume_cap(n_border)/(2*kappa):.5f} uF/cm2")
print(f"static screening length 1/k {1/screen:.2f} nm")
print("BORDER TRAPS: f, depth, C, G/w (Hz, nm, uF/cm2, uF/cm2)")
for f, c, g in zip(freqs, cap, loss):
    print(f"  {f:.0e}  {depth(f):.3f}  {c:.5f}  {g:.5f}")
print("fall of C per decade: f, numerical, law (uF/cm2); extracted N")
for f, a, b, n in zip(freqs, slopes, law, extracted):
    print(f"  {f:.0e}  {a*np.log(10):.5f}  {b*np.log(10):.5f}  {n:.3e}")
print(f"largest error of sharp-front C: {100*front_error:.4f} %")
print(f"second case: N set {other['n']:.1e}, extracted {other_n:.3e}")
print(f"C(1 kHz)/C(1 MHz) - 1: {base:.3f} %")
print("INTERFACE TRAPS")
print(f"Dit {d_interface:.1e} cm^-2 eV^-1: C {fast[0]:.4f} uF/cm2")
print(f"their relative dispersion, 1 kHz to 1 MHz: {fast_dispersion:.1e}")
print("sigma needed at 1 kHz, 1 MHz: "
      f"{sigma_needed[0]:.1e}, {sigma_needed[-1]:.1e} cm2")
print(f"or n needed at {f_mid/1e3:.1f} kHz: {density_needed:.2e} cm^-3")
print("shares of the fall in the three decades, low f first:")
print("  one slow interface group:", np.round(group_share, 3))
print("  border traps:            ", np.round(border_share, 3))
print(f"apparent Dit from high-low formula {apparent_dit:.2e} cm^-2 eV^-1")
print(f"border traps in probed slice {probed_areal:.2e} cm^-2 eV^-1")
print("imitation by spread interface traps, largest misfit:")
print(f"  C {100*imitation_c:.4f} %, G/w {100*imitation_g:.2f} %")
print("NEGLECTED EFFECTS: C(1 kHz)/C(1 MHz) - 1 becomes")
print(f"  barrier tilt at {field} MV/cm: {tilt:.3f} %")
print(f"  elastic exchange: {elastic:.3f} %")
print(f"  capture activated by {activation} eV, 300 K: {slow_300:.3f} %")
print(f"  same, 400 K: {slow_400:.3f} %")
print(f"  InP mass 40 % heavier: {heavy:.3f} %")
print(f"Cs from one-subband estimate {cs_estimate:.3f} uF/cm2")
print(f"sheet density {sheet*1e-4:.2e} cm^-2, subband {subband_energy:.3f} eV")
print(f"filling above subband {filling:.3f} eV = {filling/kt:.1f} kT")
print(f"series {series_resistance} ohm cm2 shifts C(1 MHz) by "
      f"{resistance_shift:.3f} %")
print(f"gate leakage conductance {leak_conductance:.1e} S/cm2")
print(f"border-trap conductance at 1 kHz {border_conductance:.1e} S/cm2")
print(f"field / rough breakdown field ({breakdown_field} MV/cm): "
      f"{field/breakdown_field:.2f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS: Al2O3 on n-InP, rough typical values
oxide 5.0 nm, permittivity 8.0, T 300.0 K
barrier 2.3 eV, oxide mass 0.23 m0
InP mass 0.08 m0, permittivity 12.5
n 1.0e+19 cm^-3, sigma 1.0e-15 cm2, v 5.0e+07 cm/s
border traps N 1.0e+19 cm^-3 eV^-1, Cs 2.5 uF/cm2
INTERMEDIATE VALUES
Cox 1.4167, C without traps 0.9043 uF/cm2
kappa 3.726 nm^-1, 1/(2 kappa) 0.1342 nm
tau0 2.00e-12 s, depth per decade 0.309 nm
e^2 N/(2 kappa) 0.02150 uF/cm2
static screening length 1/k 6.65 nm
BORDER TRAPS: f, depth, C, G/w (Hz, nm, uF/cm2, uF/cm2)
  1e+03  2.575  1.01346  0.01446
  1e+04  2.266  0.99345  0.01289
  1e+05  1.957  0.97565  0.01145
  1e+06  1.648  0.95988  0.01011
fall of C per decade: f, numerical, law (uF/cm2); extracted N
  1e+03  0.02117  0.02111  1.003e+19
  1e+04  0.01887  0.01882  1.003e+19
  1e+05  0.01676  0.01671  1.003e+19
  1e+06  0.01480  0.01475  1.003e+19
largest error of sharp-front C: 0.0585 %
second case: N set 3.0e+19, extracted 3.015e+19
C(1 kHz)/C(1 MHz) - 1: 5.581 %
INTERFACE TRAPS
Dit 5.0e+12 cm^-2 eV^-1: C 0.9913 uF/cm2
their relative dispersion, 1 kHz to 1 MHz: 3.3e-12
sigma needed at 1 kHz, 1 MHz: 4.6e-24, 4.6e-21 cm2
or n needed at 31.6 kHz: 1.46e+12 cm^-3
shares of the fall in the three decades, low f first:
  one slow interface group: [0.166 0.672 0.162]
  border traps:             [0.373 0.332 0.294]
apparent Dit from high-low formula 3.64e+12 cm^-2 eV^-1
border traps in probed slice 9.27e+11 cm^-2 eV^-1
imitation by spread interface traps, largest misfit:
  C 0.0769 %, G/w 1.28 %
NEGLECTED EFFECTS: C(1 kHz)/C(1 MHz) - 1 becomes
  barrier tilt at 1.5 MV/cm: 6.228 %
  elastic exchange: 5.328 %
  capture activated by 0.2 eV, 300 K: 3.773 %
  same, 400 K: 4.200 %
  InP mass 40 % heavier: 4.827 %
Cs from one-subband estimate 2.533 uF/cm2
sheet density 6.63e+12 cm^-2, subband 0.332 eV
filling above subband 0.198 eV = 7.7 kT
series 0.005 ohm cm2 shifts C(1 MHz) by -0.154 %
gate leakage conductance 1.5e-07 S/cm2
border-trap conductance at 1 kHz 9.1e-05 S/cm2
field / rough breakdown field (8.0 MV/cm): 0.19
ALL CHECKS PASSED
```
